# The Padovani–Stratton energy scale for a parabolic Schottky barrier

## Definitions, conventions and result

An n-type semiconductor fills the region next to a planar metal contact. Its ionised donor density $N$ is uniform, its absolute permittivity is $\varepsilon$, and its conduction band is parabolic and isotropic with effective mass $m$. The elementary charge $q$ is positive. Electron energies are measured from the conduction-band edge in the neutral bulk, and $E$ is the part of the energy associated with motion normal to the contact. The bulk Fermi level lies at $-\xi$, so $\xi=E_c-E_F$ is negative in a degenerate bulk.

The barrier height $\phi_B$ is an energy measured from the metal Fermi level. A forward bias $V$ puts that level at $-\xi-qV$. The top of the barrier is therefore at

$$E_b=\phi_B-\xi-qV .$$

This is the band bending, assumed positive and much larger than $kT$. The quantity to be derived is

$$E_0=E_{00}\coth\theta,\qquad E_{00}=\frac{\hbar q}{2}\sqrt{\frac{N}{m\varepsilon}},\qquad \theta=\frac{E_{00}}{kT}.$$

For Boltzmann carriers and WKB transmission, the current contains the factor $\exp(-\xi/kT-E_b/E_0)$, provided that the energies carrying the current lie well inside $0<E<E_b$. The limits of $E_0$ are $kT$ and $E_{00}$. The prefactor found on the way does not survive in those limits, where the energy integral has to be treated differently.

## The depletion barrier

Let $y$ run from the depletion edge towards the metal. With mobile charge neglected in the depletion layer, the electrostatic potential $\varphi$ obeys $\varphi''=-qN/\varepsilon$. The electron energy is $U=-q\varphi$, so $U''=q^2N/\varepsilon$. Both $U$ and the field vanish at $y=0$, and two integrations give

$$U(y)=\frac{q^2N}{2\varepsilon}y^2=\frac12m\omega^2y^2,\qquad
\omega=q\sqrt{\frac{N}{m\varepsilon}} .$$

Hence $E_{00}=\hbar\omega/2$. The metal is at $y=W$, where $U(W)=E_b$ and $W=\sqrt{2\varepsilon E_b/(q^2N)}$.

## From states to current

Assume that transverse momentum is conserved and that the transmission probability $P$ depends on $E$ alone. With two spins, the forward current density is

$$J_f=\frac{2q}{(2\pi)^3}\int d^3k\,v_x P(E) f .$$

The normal velocity gives $v_xdk_x=dE/\hbar$. The transverse area element is $2\pi k_\perp dk_\perp=(2\pi m/\hbar^2)dE_\perp$. The transverse integral of the Fermi function is

$$\int_0^\infty\frac{dE_\perp}{1+e^{(E+E_\perp+\xi)/kT}}
=kT\ln\!\left[1+e^{-(E+\xi)/kT}\right].$$

The constants combine to $qm/(2\pi^2\hbar^3)=4\pi qm/h^3$, so

$$J_f=\frac{A^*T}{k}\int_0^\infty P(E)\ln\!\left[1+e^{-(E+\xi)/kT}\right]dE,\qquad A^*=\frac{4\pi qmk^2}{h^3}.$$

The return flow has the same $P$, with $\xi$ replaced by $\xi+qV$. For Boltzmann carriers the logarithm becomes its small argument, and the net current is $J_f(1-e^{-qV/kT})$. Once $qV$ is several $kT$ the last factor can be dropped. Then

$$J=\frac{A^*T^2}{kT}e^{-\xi/kT}I,\qquad I=\int_0^\infty P(E)e^{-E/kT}dE. \tag{1}$$

## The tunnelling exponent

Below the barrier top, WKB theory gives $P=e^{-S}$ with

$$S=\frac2\hbar\int_{y_E}^{W}\sqrt{2m[U(y)-E]}\,dy,\qquad U(y_E)=E .$$

Substitute $y=y_E\cosh u$, where $y_E=\sqrt{2E/(m\omega^2)}$. Then $U-E=E\sinh^2u$ and $dy=y_E\sinh u\,du$. The upper limit $u=t$ is fixed by $\cosh^2t=E_b/E$. The constants in front are

$$\frac2\hbar\sqrt{2mE}\sqrt{\frac{2E}{m\omega^2}}=\frac{4E}{\hbar\omega}=\frac{2E}{E_{00}} .$$

Since $\int_0^t\sinh^2u\,du=(\sinh t\cosh t-t)/2$,

$$S=\frac{E}{E_{00}}(\sinh t\cosh t-t)
=\frac{E_b}{E_{00}}\left(\tanh t-\frac{t}{\cosh^2t}\right). \tag{2}$$

Two derivatives are needed. The bracket in the first form has $t$-derivative $2\sinh^2t$. Differentiating $\cosh^2t=E_b/E$ gives

$$\frac{\partial t}{\partial E}=-\frac{\cosh t}{2E\sinh t},\qquad
\frac{\partial t}{\partial E_b}=\frac{1}{2E\sinh t\cosh t}.$$

Therefore

$$\frac{\partial S}{\partial E}=\frac{\sinh t\cosh t-t}{E_{00}}-\frac{\sinh t\cosh t}{E_{00}}=-\frac{t}{E_{00}},\qquad
\frac{\partial S}{\partial E_b}=\frac{\tanh t}{E_{00}}. \tag{3}$$

The first derivative is negative because a more energetic electron meets a thinner and lower barrier. The second is positive because a larger band bending makes the barrier higher and wider.

## The energy that carries the current

The integrand of $I$ is $e^{-\Phi}$ with $\Phi(E)=E/kT+S(E)$. Thermal occupation favours low energy and transmission favours high energy. They balance where $\Phi'=0$, which by (3) means $1/kT=t/E_{00}$, or $t=\theta$. The most probable energy is therefore

$$E_m=\frac{E_b}{\cosh^2\theta}.$$

To evaluate the exponent, use $1/kT=\theta/E_{00}$:

$$\Phi(E_m)=\frac{E_b}{E_{00}}\left[\frac{\theta}{\cosh^2\theta}+\tanh\theta-\frac{\theta}{\cosh^2\theta}\right]
=\frac{E_b}{E_{00}}\tanh\theta=\frac{E_b}{E_0}.$$

The thermal cost cancels one term of the tunnelling exponent, and what remains is linear in $E_b$. This linearity is why one energy scale describes the dependence on bias.

At fixed $E_b$ the derivative of $\Phi(E_m)$ with respect to $1/kT$ is $E_m$: the shift of $E_m$ does not contribute, since $\Phi'=0$ there. With $\xi$ also fixed, the exponential part of the current has activation energy $\xi+E_m$, which is less than $\phi_B-qV=\xi+E_b$.

The second derivative is

$$\Phi''=-\frac1{E_{00}}\frac{\partial t}{\partial E}
=\frac{\cosh t}{2EE_{00}\sinh t}.$$

At $E_m$ this equals $\cosh^2\theta/(2E_bE_{00}\tanh\theta)$. It is positive, so $\Phi$ has a minimum and the integrand a peak, with Gaussian width

$$\sigma=\frac{\sqrt{2E_bE_{00}\tanh\theta}}{\cosh\theta}.$$

Extending the Gaussian integral to infinity on both sides gives $I\simeq\sqrt{2\pi}\,\sigma e^{-E_b/E_0}$. Inserted in (1), this yields

$$J\simeq\frac{A^*T^2}{kT}\,\frac{\sqrt{4\pi E_bE_{00}\tanh\theta}}{\cosh\theta}\,
\exp\!\left(-\frac{\xi}{kT}-\frac{E_b}{E_0}\right). \tag{4}$$

If energy is measured in units of $E_b$, then $\Phi$ is $E_b/E_{00}$ times a function of $E/E_b$ and $\theta$. The large parameter is thus $E_b/E_{00}$, and the relative error of (4) falls as its inverse at fixed $\theta$. At $\theta=1$ the full integral lies below the Gaussian value by 0.57% for $E_b/E_{00}=80$ and by 0.14% for 320, a reduction by the expected factor of about four.

### Conditions for the Gaussian

The distances from the peak to the two ends of the interval, in units of $\sigma$, are

$$\frac{E_m}{\sigma}=\sqrt{\frac{E_b}{2E_{00}\tanh\theta}}\frac1{\cosh\theta},\qquad
\frac{E_b-E_m}{\sigma}=\sqrt{\frac{E_b}{2E_{00}}}\,\tanh^{3/2}\theta\cosh\theta .$$

Both should exceed about two if errors of a few per cent are acceptable. Boltzmann statistics also require the whole window to lie above the Fermi level. Because $\sigma$ is itself often several $kT$, $E_m+\xi$ should be several $kT$ and, in a degenerate bulk, also about $2\sigma$ or more. For GaAs-like parameters with $E_m+\xi$ of four to five $kT$ but only about one $\sigma$, (4) overestimates the current by around 10%. Boltzmann statistics can still be adequate when the bulk is slightly degenerate, provided that the current is carried far enough above the Fermi level.

### The measured slope

Let $V$ change at fixed $T$, $N$, $\xi$ and $\phi_B$. Then $dE_b=-d(qV)$. Equation (4) contains $E_b$ in the exponent and as $\sqrt{E_b}$ in the prefactor, so

$$\frac{d\ln J}{d(qV)}=\frac1{E_0}-\frac1{2E_b}. \tag{5}$$

The inverse slope of a semilogarithmic current plot is therefore slightly larger than $E_0$. Within this model, $E_0$ is recovered by adding $1/(2E_b)$ to the slope before inversion. In real data the image force and departures from WKB transmission also shift the inverse slope, in opposite directions in the example below, so this correction alone need not recover $E_0$.

## Thermal limit

For small $\theta$, $\theta\coth\theta=1+\theta^2/3+\dots$, and since $E_{00}=kT\theta$,

$$E_0=kT\left(1+\frac{\theta^2}{3}+\dots\right)\rightarrow kT .$$

The peak approaches the barrier top: $E_b-E_m\simeq E_b\theta^2$, while $\sigma\simeq\theta\sqrt{2E_bkT}$. Their ratio is $\theta\sqrt{E_b/2kT}$. Once $\theta$ is comparable with $\sqrt{2kT/E_b}$ the Gaussian is cut by the barrier top, and (4) fails. Its prefactor tends to zero, although electrons still pass over the barrier.

In this regime the integral is split at $E_b$. Above the top, the semiclassical transmission is one, and that part equals $kTe^{-E_b/kT}$. Just below the top let $\delta=E_b-E=E_b\tanh^2t$, so that $t\simeq\sqrt{\delta/E_b}$. In (2),

$$\tanh t-\frac{t}{\cosh^2t}=\tanh t-t+t\tanh^2t\simeq\frac23t^3,\qquad
S\simeq\frac{2\delta^{3/2}}{3E_{00}\sqrt{E_b}} .$$

If the contributing $\delta$ are much smaller than $kT$, the thermal factor barely changes over them. The part below the top, relative to the part above, is then

$$\frac1{kT}\int_0^\infty e^{-S}d\delta
=\frac{\Gamma(5/3)}{kT}\left(\frac32E_{00}\sqrt{E_b}\right)^{2/3},$$

which vanishes as $E_{00}\to0$ at fixed $E_b$ and $kT$. Thus $I\to kTe^{-E_b/kT}$ and

$$J\to A^*T^2e^{-(\phi_B-qV)/kT},$$

the thermionic law. For $\theta=0.001$ and $E_b=20kT$ the estimate above gives a tunnelling addition of 3.2%; the full integral gives 3.3%. The slope times $kT$ is 0.9995. Equation (4) would give only 1.5% of the true flux.

## Tunnelling limit

For large $\theta$, $\coth\theta=(1+e^{-2\theta})/(1-e^{-2\theta})$, hence

$$E_0=E_{00}(1+2e^{-2\theta}+\dots)\rightarrow E_{00}.$$

The peak now approaches the bulk band edge, with $E_m\simeq4E_be^{-2\theta}$ and $E_m/\sigma\simeq\sqrt{2E_b/E_{00}}\,e^{-\theta}$. The Gaussian is cut at $E=0$ when $\theta$ reaches about $\frac12\ln(2E_b/E_{00})$. What follows depends on the filling of the band.

### Nondegenerate bulk

This is a formal limit. A nondegenerate bulk with all donors ionised needs $N$ below about the effective density of states $N_c\propto T^{3/2}$, so the largest available $\theta$ grows only as $T^{-1/4}$. For the ZnO parameters used below, $\theta$ at $N=N_c$ is 0.9 at 300 K and still only 2.6 at 4 K. In the limit, electrons tunnel from just above the band edge. For $E\ll E_b$, $t\simeq\frac12\ln(4E_b/E)$. Integrating $\partial S/\partial E=-t/E_{00}$ from $E=0$, where $S=E_b/E_{00}$, gives

$$S\simeq\frac{E_b}{E_{00}}-\frac{E}{2E_{00}}\left[\ln\frac{4E_b}{E}+1\right].$$

The thermal exponent is $\theta E/E_{00}$. When $\theta$ is much larger than the logarithm taken at $E\sim kT$, the second term of $S$ is negligible and $I\to kTe^{-E_b/E_{00}}$. The current becomes $A^*T^2\exp(-\xi/kT-E_b/E_{00})$. The barrier factor no longer depends on temperature, but the supply of carriers still does.

The bias slope follows from (3). Because $\tanh^2t=1-E/E_b$,

$$-\frac{d\ln I}{dE_b}=\frac{1}{E_{00}}\left\langle\sqrt{1-\frac{E}{E_b}}\right\rangle ,$$

averaged with weight $Pe^{-E/kT}$, over-barrier flow being negligible. It tends to $1/E_{00}$ when the contributing energies are small compared with $E_b$. For $\theta=12$ and $E_b=30E_{00}$, the slope times $E_{00}$ is 0.998.

### Degenerate bulk

Let $\mu=-\xi>0$. At low temperature $kT\ln[1+e^{(\mu-E)/kT}]$ becomes $\mu-E$ below $\mu$ and zero above. Let $t_\mu$ be the value of $t$ at $E=\mu$. Near $\mu$, $S(E)\simeq S(\mu)+(t_\mu/E_{00})(\mu-E)$. The integral $\int_0^\infty s\,e^{-t_\mu s/E_{00}}ds=(E_{00}/t_\mu)^2$ then gives

$$J\simeq\frac{4\pi qm}{h^3}\left(\frac{E_{00}}{t_\mu}\right)^2e^{-S(\mu)} .$$

This requires $kT\,t_\mu\ll E_{00}\ll\mu t_\mu$, and a bias large enough to suppress the return flow. The second inequality is demanding, because $\mu/E_{00}$ grows only as $N^{1/6}$. For the ZnO parameters used below and $E_b=0.6\ \mathrm{eV}+\mu$, $\mu t_\mu/E_{00}$ is only about 3 at densities of $10^{19}$ to $10^{20}$ cm$^{-3}$, and the energy integral should be used instead. The leading slope is

$$\frac{d\ln J}{d(qV)}\simeq\frac{1}{E_{00}}\sqrt{1-\frac{\mu}{E_b}},$$

which reduces to $1/E_{00}$ for $\mu\ll E_b$. As a formal check, far from real doping levels and with $E_{00}$ as the unit, take $\mu=60$, $E_b=300$ and $kT=0.05$. The leading slope is 0.894 and the full integral gives 0.897. The prefactor $t_\mu^{-2}$ accounts for the difference. It adds $2(\partial t_\mu/\partial E_b)/t_\mu=1/(\mu t_\mu\sinh t_\mu\cosh t_\mu)$, which is 0.0026 for $\cosh^2t_\mu=5$.

## The oscillator meaning of the scale

The barrier is half of a harmonic well with frequency $\omega$. The mean thermal energy of the full oscillator is $(\hbar\omega/2)\coth(\hbar\omega/2kT)=E_0$. Half of it is potential energy, so $m\omega^2\langle y^2\rangle=E_0$. The thermal position density is Gaussian, because imaginary-time evolution with a quadratic Hamiltonian preserves Gaussian form. Hence

$$\rho(y)\propto e^{-y^2/(2\langle y^2\rangle)}=e^{-U(y)/E_0}.$$

At $y=W$ the exponent is $E_b/E_0$, found here without WKB. The thermal limit corresponds to classical fluctuations and the tunnelling limit to zero-point motion. This gives the exponent of an equilibrium density; the current and its prefactor still require the transport integral.

## Worked example: two states of a metal/ZnO cell

The parameters are rough values for ZnO: relative permittivity 8.5, mass $0.28\,m_e$ and barrier height 0.8 eV. Switching is represented by an assumed change of shallow-donor density, from $2\times10^{18}$ to $5\times10^{18}$ cm$^{-3}$. The barrier height, forward bias of 0.2 V and temperature of 300 K are held fixed. Full ionisation is assumed, as if the donor levels had merged with the band; isolated hydrogenic donors, about 53 meV deep for these parameters, would be mostly neutral in the bulk at these densities. The usual Mott estimate puts the merging near $4\times10^{18}$ cm$^{-3}$, between the two densities, so full ionisation is least secure in the low-density state. The Fermi level then follows from charge neutrality with Fermi statistics.

For the high-density state,

$$\frac{E_{00}}{q}=\frac{1.055\times10^{-34}}2\sqrt{\frac{5\times10^{24}}{(2.55\times10^{-31})(7.53\times10^{-11})}}\ \mathrm V
=26.9\ \mathrm{mV}.$$

With $kT=25.85$ meV, $\theta=1.041$ and $E_0=26.9/\tanh(1.041)=34.6$ meV. Since $\xi=-0.020$ eV, $E_b=0.8+0.020-0.2=0.620$ eV and the exponent is $0.620/0.0346=17.9$. The peak is at $E_m=0.244$ eV with $\sigma=0.101$ eV, 2.4 widths above the band edge and 3.7 below the top.

The remaining factors in (4) are $A^*T^2=33.65\times300^2=3.03\times10^6$ A/cm², $\sqrt{2\pi}\sigma/kT=9.8$ and $e^{-\xi/kT}=2.15$. Their product with $e^{-17.92}=1.65\times10^{-8}$ is 1.05 A/cm². The full WKB integral with Fermi statistics gives 1.02 A/cm².

In the low-density state $E_{00}=17.0$ meV, $E_0=29.5$ meV and $E_m=0.393$ eV. Equation (4) gives 0.036 A/cm² and the integral 0.035 A/cm². Thermionic emission alone would give $2.5\times10^{-4}$ A/cm² in both states, since $\phi_B$ is common. The current ratio of 29 therefore comes from tunnelling.

At 358 K the ratio falls to 11. The activation energies $\xi+E_m$ of the exponential factor at 300 K are 0.404 and 0.225 eV, so the low-density current rises faster. An Arrhenius plot also contains the temperature dependence of $\xi$ and of the prefactor; for $J/T^2$ its local slopes are 0.37 and 0.20 eV. With the 300 K values of $\xi+E_m$ held fixed, the ratio should fall by $\exp[0.179\,(1/0.02585-1/0.03085)]\approx3.1$, to about 10. The rest reflects changes of $E_m$, $\xi$ and the prefactors between the two temperatures.

### What the model leaves out

Of the neglected physical effects computed here, each added alone, the image force changes the current most. Within WKB, adding its potential to the parabola multiplies the current by 5.1 and 4.3 (low- and high-density state) with the static permittivity, and by 23 and 19 with a rough optical value of 3.7. It should not be inserted as a rigid reduction of $\phi_B$: in the high-density state the static lowering of 0.14 eV would then give a factor of about 50, because a rigid shift changes the whole band bending. Within WKB the static correction changes the current ratio from 29 to 24.

Other changes, each made alone, multiply the two currents as follows. The factors, including those of the image force, do not simply multiply when changes are combined.

- Mobile carriers at the depletion edge, treated with Boltzmann statistics: 0.86 and 0.76. Fermi statistics would lower the second factor somewhat further, because that bulk is slightly degenerate.
- Two-band dispersion with a 3.4 eV gap: 1.13 and 1.35.
- Wave-equation transmission, with a free-electron metal whose band bottom is 5 eV below its Fermi level: 1.13 and 1.51.
- A 10% larger tunnelling mass: 0.78 and 0.68.
- A barrier higher by 0.1 eV: 0.037 and 0.060.

Inverse slopes are less sensitive. Equation (5) gives 30.2 and 35.6 meV, the wave equation 31.1 and 36.5 meV, and the static image force 29.9 and 34.8 meV. These small shifts are magnified when $E_{00}$ is extracted, because $d\ln E_0/d\ln E_{00}=1-\theta/(\sinh\theta\cosh\theta)$ is only 0.24 and 0.47 in the two states. Inverting (5) at fixed $\xi$ and $E_b$, the static image force shifts $E_{00}$ by $-4\%$ and $-5\%$, against $+30\%$ and $+18\%$ when (4) is inverted for the current. Wave-equation transmission shifts it by $+11\%$ and $+5\%$, against $+2\%$ and $+5\%$. The slope is therefore the safer route to $E_{00}$ when the image force or the barrier height is uncertain, but it is not better for every neglected effect.

Switching in oxides is often attributed to oxygen vacancies, but the isolated vacancy in ZnO is generally calculated to be a deep donor, for which full ionisation in the bulk would fail. The example therefore does not identify the defect. In a real cell, donors need not be uniform over the contact, and $\phi_B$ may change with them. A 0.1 eV change of barrier moves the current by a factor of 17 to 27, comparable with the whole switching ratio. The uniform-charge assumption is also strained: depletion widths of 16.6 and 10.8 nm span only about two mean donor spacings, 7.9 and 5.8 nm. The current ratio of 29 for a 2.5-fold change of density shows how strongly local variations could matter, but random donors were not simulated. Trap-assisted tunnelling, series resistance and breakdown are also absent; the peak fields are 0.7 and 1.1 MV/cm. The currents are model values, not device predictions.

## Use in a calculation

Compute $E_{00}$, $\theta$, $\xi$ and $E_b$, then the two distances in units of $\sigma$. If both exceed about two, $E_m+\xi$ is several $kT$ and about $2\sigma$ or more, and $qV$ is several $kT$, use (4). Otherwise integrate the supply function numerically, with $P=e^{-S}$ from (2) below $E_b$ and $P=1$ above it, and subtract the return flow. This covers both limits within the same semiclassical model. The numerical output below lists the remaining values for both states.

## Table of computed values

```
inputs: eps_r 8.5, optical eps 3.7, mass 0.28 m_e
inputs: barrier 0.8 eV, gap 3.4 eV, forward bias 0.2 V
kT: 25.85 meV at 300 K, 30.85 meV at 358 K
Richardson constant: 33.65 A cm^-2 K^-2
columns: low-density state, high-density state
donor density (cm^-3): 2e+18, 5e+18
E00 (meV): 17.02, 26.91
theta = E00/kT: 0.6584, 1.041
E0 at 300 K (meV): 29.48, 34.58
E0/kT at 300 K: 1.14, 1.338
xi = Ec-EF (eV): 0.01115, -0.01973
band bending Eb (eV): 0.5889, 0.6197
depletion width W (nm): 16.63, 10.79
emission energy Em (eV): 0.3926, 0.2444
window sigma (eV): 0.08784, 0.1012
Em/sigma: 4.47, 2.415
(Eb-Em)/sigma: 2.234, 3.71
exponent Eb/E0: 19.97, 17.92
J saddle formula (A/cm^2): 0.03551, 1.048
J full WKB integral (A/cm^2): 0.03473, 1.021
J thermionic only (A/cm^2): 0.0002521, 0.0002521
1/slope: saddle formula (meV): 30.24, 35.57
1/slope: WKB integral (meV): 30.26, 35.64
1/slope: wave equation (meV): 31.06, 36.52
1/slope: with image force (meV): 29.92, 34.79
E0 at 358 K (meV): 33.92, 38.3
J saddle at 358 K (A/cm^2): 0.5847, 6.446
peak field (MV/cm): 0.7081, 1.149
image lowering, static eps (eV): 0.1095, 0.1395
J factor: image, static eps: 5.13, 4.274
J factor: image, optical eps: 23.25, 19.08
J factor: mobile-carrier tail: 0.8636, 0.7618
J factor: two-band dispersion: 1.128, 1.35
J factor: wave equation: 1.129, 1.513
J factor: Fermi statistics: 1, 0.9956
J factor: tunnel mass +10%: 0.782, 0.6754
J factor: barrier +0.1 eV: 0.03652, 0.06011
mean donor spacing (nm): 7.937, 5.848
high/low ratio of J saddle formula: 29.528
high/low ratio of J full WKB integral: 29.390
high/low ratio of J saddle at 358 K: 11.026
high/low ratio with static image force: 24.482
saddle error, theta=1, Eb/E00=80 and 320: -0.00574, -0.00141
thermal end (theta=0.001, Eb=20kT): flux/(kT exp(-Eb/kT)) 1.0329
thermal end: kT*slope 0.9995, saddle/true flux 0.0153
tunnel end (theta=12, Eb=30 E00): E00*slope 0.9981
degenerate end (mu=60, Eb=300, kT=0.05, unit E00): E00*slope 0.8969
degenerate end: sqrt(1-mu/Eb) 0.8944
```
